# Fibonacci Braid Words for a Hadamard Gate by Phase-Free Search

Among all braid words of at most 30 exchanges of three Fibonacci anyons, the search described here finds

$$
\texttt{AbAbAbAbAbbAbbAAbbAAAbbbAbbbbA}
$$

as a best approximation to the Hadamard gate $H$. Its distance from $H$ is $d=0.00206$ in operator norm, after removal of a global phase of $-\pi/10$. Here $A=\sigma_1$, $B=\sigma_2$, small letters are inverses, and the rightmost letter acts first. Longer words can make $d$ as small as desired but never zero: a word with $n_2$ letters $B$ or $b$ obeys

$$
d\ \ge\ \frac{1}{2\cosh(2n_2\rho)},\qquad \cosh\rho=\varphi=\frac{1+\sqrt5}{2}.
$$

The naive scheme multiplies out all words and keeps the one whose matrix entries look most like those of $H$. It fails in its score and in its cost, and each failure dictates a part of the better design.

## The gates available

Three anyons of type $\tau$, with $\tau\times\tau=1+\tau$ and total charge $\tau$, have a two-dimensional state space. The basis states $|0\rangle,|1\rangle$ are those in which the first pair fuses to $1$ or to $\tau$. Ideal braiding conserves the total charge, so it does not leave this space. The standard data of the Fibonacci model are

$$
F=\begin{pmatrix}\varphi^{-1}&\varphi^{-1/2}\\ \varphi^{-1/2}&-\varphi^{-1}\end{pmatrix},\quad
R=\begin{pmatrix}R_1&0\\0&R_\tau\end{pmatrix},\quad R_1=e^{-4\pi i/5},\ R_\tau=e^{3\pi i/5}.
$$

Since $\varphi^{-2}+\varphi^{-1}=1$, $F^2=1$. Exchanging the first pair gives $\sigma_1=R$. Exchanging the second pair is diagonal in the other fusion basis, so $\sigma_2=FRF$.

The hexagon equation $RFR=F\,\mathrm{diag}(1,R_\tau)F$ can be checked entry by entry. After clearing powers of $\varphi$ it requires

- $R_1^2-R_\tau=e^{2\pi i/5}-e^{3\pi i/5}=2\cos(2\pi/5)=\varphi^{-1}$;
- $1-R_\tau=2\sin(3\pi/10)\,e^{-i\pi/5}=\varphi R_1R_\tau$;
- $-\varphi R_\tau^2=\varphi e^{i\pi/5}=\varphi+R_\tau$.

All three hold. They give a first useful word:

$$
\sigma_1\sigma_2\sigma_1=(RFR)FR=F\,\mathrm{diag}(1,R_\tau)R=F\,\mathrm{diag}(R_1,R_\tau^2)=R_1F,
$$

because $R_\tau^2=e^{6\pi i/5}=R_1$. Three exchanges therefore produce $F$ itself, up to a phase, and $F$ already resembles $H$.

Can longer words do arbitrarily better? Up to phase, a gate is a rotation in SO(3). The eigenvalue ratio $R_\tau/R_1=e^{7\pi i/5}$ makes $\sigma_1$ a rotation of order 10, and $\sigma_2$ has the same order. Their axes differ, because $FZF$ contains $X$ with coefficient $2\varphi^{-3/2}\ne0$. By the classification of closed subgroups of SO(3), the proper ones are cyclic, dihedral, polyhedral, SO(2) or O(2). Polyhedral groups have no element of order 10, and in the others all elements of order 10 share one axis. The closure of the braid gates is therefore all of SO(3), and $d$ can be made arbitrarily small.

## First failure: the score

**Raw entries punish a harmless phase.** For the 30-letter word the largest entry of $|U-H|$ is $0.222$, which looks like a poor gate. Yet $U$ and $e^{i\alpha}U$ act identically on every state of an isolated qubit. The score should therefore be

$$
d(U,H)=\min_\gamma\|U-e^{i\gamma}H\|.
$$

Put $W=H^\dagger U$. Its two eigenvalues can be written $e^{i(\alpha\pm\beta)}$ with $0\le\beta\le\pi/2$, where $2\beta$ is their separation along the shorter arc. The norm is unitarily invariant, so $\|U-e^{i\gamma}H\|=\|W-e^{i\gamma}\|$ is the longer of the two chords from $e^{i\gamma}$ to the eigenvalues. The two arc distances sum to at least $2\beta$, so one of them is at least $\beta$. The choice $\gamma=\alpha$ makes both equal to $\beta$ and is optimal. With $\mathrm{Tr}\,W=2e^{i\alpha}\cos\beta$,

$$
d=2\sin\frac{\beta}{2}=\sqrt{2-2\cos\beta}=\sqrt{2-|\mathrm{Tr}(H^\dagger U)|}.
$$

The phase needs no fitting. Each $\sigma$ has determinant $R_1R_\tau=e^{-i\pi/5}$ and $\det H=-1$, so for a word with exponent sum $e$ (letters minus inverse letters)

$$
e^{2i\alpha}=\det W=-e^{-i\pi e/5},\qquad \alpha=\frac{\pi}{2}-\frac{\pi e}{10}\pmod\pi .
$$

The word above has 13 letters $A$ and 17 letters $b$, so $e=-4$ and $\alpha=0.9\pi\equiv-0.1\pi$. This phase alone shifts an entry of $H$ by $2\sin(\pi/20)/\sqrt2=0.221$, which accounts for nearly all of the raw difference. A raw comparison can succeed only if $\alpha$ is a multiple of $2\pi$, which requires $e\equiv5\pmod{10}$. It discards good words for no physical reason.

**Entry moduli ignore phases that matter.** Comparing $|U_{ij}|$ with $1/\sqrt2$ removes the global phase, but relative phases go with it. Since $(R_\tau/R_1)^5=-1$, $\sigma_1^5$ is the gate $Z$ up to phase. Putting AAAAA in front of the word leaves every modulus unchanged, with largest deviation $1.18\times10^{-3}$ before and after. The distance from $H$ becomes $1.4135$, close to the largest possible value $\sqrt2$. That limit is expected, because $H^\dagger ZH=X$ has zero trace.

**Entries after phase removal depend on the basis.** With the optimal phase, $e^{-i\alpha}W-1$ has eigenvalues $e^{\pm i\beta}-1$, both of modulus $d$. The difference matrix is thus $d$ times a unitary matrix. Each of its columns has length $d$, and its largest entry lies between $d/\sqrt2$ and $d$. For the word above, the first row of the phase-free matrix is

$$
(0.705930+0.001219i,\ \ 0.708280+0.000110i).
$$

Subtracting $1/\sqrt2=0.707107$ leaves entries of modulus $0.00169$ and $0.00118$. Their root sum of squares is $0.00206=d$, while neither entry alone gives it.

The distance also has a direct meaning. For an input $\psi$, let $n\in[-1,1]$ be the difference of its weights on the two eigenvectors of $W$. Then $\langle\psi|W|\psi\rangle=e^{i\alpha}(\cos\beta+in\sin\beta)$, and the infidelity of the output is

$$
1-|\langle\psi|W|\psi\rangle|^2=(1-n^2)\sin^2\beta .
$$

The trace distance of two pure states is the square root of their infidelity. Its worst case, at $n=0$, is $\sin\beta=d\sqrt{1-d^2/4}$, here $0.00206$. This bounds the change in any measurement probability. Over the Bloch sphere $n^2$ averages to $1/3$, so the mean infidelity is $\tfrac23\sin^2\beta=2.841\times10^{-6}$. A sample of 40,000 random states gave $2.837\times10^{-6}$. The mean infidelity is quadratic in $d$, so it looks far smaller than the worst-case error of the same gate.

## Second failure: the cost

There are $4^{30}\approx10^{18}$ strings of 30 letters. Many give the same gate up to phase, through cancellations, the relation $\sigma_1\sigma_2\sigma_1=\sigma_2\sigma_1\sigma_2$, $\sigma_1^{10}\propto1$, and $(\sigma_1\sigma_2\sigma_1)^2\propto F^2=1$. Keeping one shortest word per gate leaves 111,642 distinct gates up to length 15. That list is small enough to store, and two factors from it reach length 30.

Testing all pairs would still take about $10^{10}$ products. The correct score removes this obstacle, because it is a Euclidean distance in disguise. Divide each gate by a square root of its determinant:

$$
P=\begin{pmatrix}a&b\\-\bar b&\bar a\end{pmatrix},\qquad p=(\mathrm{Re}\,a,\mathrm{Im}\,a,\mathrm{Re}\,b,\mathrm{Im}\,b),\quad |p|=1.
$$

For two such matrices,

$$
\mathrm{Tr}(P^\dagger Q)=2\,\mathrm{Re}(\bar a a'+\bar b b')=2\,p\cdot q ,
$$

and since $|p\mp q|^2=2\mp2p\cdot q$,

$$
d(P,Q)=\sqrt{2-2|p\cdot q|}=\min(|p-q|,|p+q|).
$$

The sign ambiguity is that of the square root. A standard nearest-neighbour tree in four dimensions, holding both $p$ and $-p$, therefore searches directly in operator distance. The scheme is:

1. Start from the identity. Multiply the newest gates by the four letters and keep those not seen before, up to sign. Record the parent and the letter. Repeat up to length $m$.
2. Store all points $\pm p$ in the tree.
3. For every stored $B'$, find the stored $A'$ nearest to $HB'^{-1}$. By unitary invariance $d(A'B',H)=d(A',HB'^{-1})$.
4. Keep the pair with the smallest distance, taking the shortest total word among ties.

Nothing of length at most $2m$ is missed. Any such word splits into two parts of length at most $m$, and each part equals some stored gate up to phase. Conversely, every product of stored gates has length at most $2m$. The result is the global minimum, up to rounding. Gates are identified by coordinates rounded to $10^{-7}$, far finer than the smallest distance between two stored gates, which is about $0.007$. Enumerating all words up to length 8 one by one gives a minimum of $0.119088$, the same as the search.

## What the search finds

In the table, $d_\epsilon$ is the distance with imperfect exchanges, explained further on.

| maximum length | word length | $d$ | $d_\epsilon$ |
|---|---|---|---|
| 8 | 3 | 0.1191 | 0.1186 |
| 12 | 12 | 0.0661 | 0.0669 |
| 16 | 13 | 0.0292 | 0.0285 |
| 20 | 19 | 0.0176 | 0.0191 |
| 24 | 23 | 0.0048 | 0.0053 |
| 30 | 30 | 0.0021 | 0.0029 |

Up to length 8 nothing beats ABA, which is $F$ up to phase. Its distance follows by hand. Both $F$ and $H$ have the form $\begin{pmatrix}\cos\theta&\sin\theta\\\sin\theta&-\cos\theta\end{pmatrix}$, with $\cos\theta=1/\varphi$ for $F$ and $\theta=\pi/4$ for $H$. The product $H^\dagger F$ is a real rotation by the difference of the angles, so $\beta=0.9046-0.7854=0.1192$ and $d=2\sin(\beta/2)=0.1191$.

The later decrease can be compared with a heuristic. Suppose $N$ gates were spread independently and uniformly. The unit three-sphere has volume $2\pi^2$, halved by identifying $p$ with $-p$, and a small ball of radius $d$ has volume $4\pi d^3/3$. One gate is expected within distance $d$ of the target when

$$
N\,\frac{4\pi d^3/3}{\pi^2}=1,\qquad d\approx\left(\frac{3\pi}{4N}\right)^{1/3}.
$$

The last step of the list, from length 14 to 15, multiplied its size by $1.88$. Extrapolating this factor over 15 more letters gives $N\approx1.5\times10^9$ and $d\approx0.0012$. The search found $0.0021$, larger by a factor of $1.8$. The estimate has the right order of magnitude, but braid gates are not independent random points and it is no guarantee for a particular target.

Within this heuristic, a tenfold smaller $d$ needs $3\ln10/\ln1.88\approx11$ more letters. Each half grows by half of that, so the stored list grows by $10^{3/2}\approx32$, whereas a list of all complete gates would grow by $10^3$. With both signs in double precision, the coordinates take 64 bytes per gate, or 7 MB for the list used here. By the same scaling they would take about 0.7 GB at $d=10^{-4}$ and 20 GB at $10^{-5}$, so memory eventually becomes the limit.

## Why the distance never reaches zero

The obstruction is arithmetic. Let $\omega=e^{i\pi/5}$, so that $\omega^5=-1$ and $\omega^4=\omega^3-\omega^2+\omega-1$. Rescaling the basis vectors turns $F$ into

$$
\begin{pmatrix}\varphi^{-1}&1\\ \varphi^{-1}&-\varphi^{-1}\end{pmatrix},
$$

and leaves $R$ and all diagonal entries of products unchanged. Since $\varphi^{-1}=\omega^2-\omega^3$, $R_1=-\omega$ and $R_\tau=\omega^3$, every word has $U_{00}$ in $\mathbb Z[\omega]$, the integer combinations of powers of $\omega$. So does $x=|U_{00}|^2$, which is also real. Write $x=c_0+c_1\omega+c_2\omega^2+c_3\omega^3$. Its complex conjugate is

$$
(c_0+c_1)-c_1\omega+(c_1-c_3)\omega^2-(c_1+c_2)\omega^3 .
$$

Coefficients may be compared, because $1,\omega,\omega^2,\omega^3$ are linearly independent over the rationals: the polynomial $z^4-z^3+z^2-z+1$, which vanishes at $\omega$, becomes $y^4+5y^3+10y^2+10y+5$ for $z=-(1+y)$, and this is irreducible by Eisenstein's criterion with the prime 5. Equality therefore forces $c_1=0$ and $c_3=-c_2$. Hence $x=c_0+c_2\varphi^{-1}=a+b\varphi$ with integers $b=c_2$ and $a=c_0-c_2$ (here $a,b$ are numbers, not letters).

The Hadamard gate needs $x=\tfrac12$. Let $x'=a-b/\varphi$ be the value obtained by replacing $\varphi$ with $-1/\varphi$. The two numbers $\varphi$ and $-1/\varphi$ have sum $1$ and product $-1$, so

$$
(2x-1)(2x'-1)=(2a-1)^2+(2a-1)(2b)-(2b)^2 .
$$

This is an odd integer, so its modulus is at least 1. Therefore $x\neq\tfrac12$, and no finite word gives $H$.

To turn this into a bound on $d$, $x'$ must be limited. The replacement is induced by $\omega\to\omega^3$. Since $\omega^3$ obeys the same quartic relation as $\omega$, this map is consistent and respects sums, products and complex conjugation. Thus $x'=|M_{00}|^2$, where $M$ is the same word built from converted letters. After another rescaling of the basis, $F$ becomes

$$
\begin{pmatrix}-\varphi&\sqrt\varphi\\-\sqrt\varphi&\varphi\end{pmatrix},
$$

and $R$ remains a diagonal matrix of phases. Both satisfy $M^\dagger JM=J$ with $J=\mathrm{diag}(1,-1)$, because $\varphi^2-\varphi=1$, and so do all products. It follows that $|M_{00}|=|M_{11}|=\cosh r$ and $|M_{01}|=|M_{10}|=\sinh r$ for some $r\ge0$. The squared singular values have sum $2\cosh2r$ and product 1, so $\|M\|=e^r$. Norms multiply at most, hence the $r$ of a word is at most the sum over its letters.

A letter $\sigma_1^{\pm1}$ has $r=0$. For $\sigma_2$, the converted phases $-\omega^3$ and $\omega^{-1}$ have ratio $\omega$, so

$$
|M_{00}|^2=|\varphi^2-\varphi\,\omega|^2=\varphi^4+\varphi^2-2\varphi^3\cos\frac{\pi}{5}=\varphi^2,
$$

using $2\cos(\pi/5)=\varphi$. This is $\cosh\rho=\varphi$, and the inverse letter has the same norm. Consequently $2x'-1=\cosh2r\le\cosh(2n_2\rho)$.

Finally, $2x-1=\langle0|U^\dagger ZU|0\rangle$, which vanishes for $H$. Replacing $U$ by $e^{i\alpha}H$ changes this expectation value by at most $2d$, so $|2x-1|\le2d$. Combining the inequalities,

$$
2d\ \ge\ |2x-1|\ \ge\ \frac{1}{2x'-1}\ \ge\ \frac1{\cosh(2n_2\rho)} .
$$

For ABA, $n_2=1$ and the bound is $0.118$, within one per cent of the actual $0.119$. For the 30-letter word, $n_2=17$ and the bound is only $2\times10^{-16}$. There the exact integers are $a=92\,599\,110$ and $b=-57\,229\,397$, giving $x=0.498339$. The odd integer is $-850\,361$, far from its smallest possible modulus, which is one reason why the bound is loose.

## When a longer word stops helping

The distance $d$ measures compilation error alone. Suppose each exchange also gives the fusion channel $\tau$ of the exchanged pair an unwanted phase $\epsilon$ relative to channel $1$, with the same sign for an exchange and its inverse. An energy splitting $\Delta E$ acting for a time $t$ would give $|\epsilon|=|\Delta E|\,t/\hbar$. Each letter then carries an extra factor with eigenvalues $e^{\pm i\epsilon/2}$, at distance $2\sin(\epsilon/4)$ from the identity. Replacing the factors one at a time and using the triangle inequality gives, for $L$ letters,

$$
|d_\epsilon-d|\le2L\sin(\epsilon/4)\approx L\epsilon/2 .
$$

With the model value $\epsilon=10^{-3}$ rad and $L=30$ the limit is $0.015$, seven times the compilation error. The actual change is smaller, from $0.00206$ to $0.00287$. To first order the unwanted rotations add as vectors, each turned by the letters to its right in the word, and they need not align. They can even reduce the distance, as they do for the 13-letter word.

At this fixed $\epsilon$ the longest word in the table is still the best. That ranking need not survive a larger $\epsilon$, and candidates should then be ranked by $d_\epsilon$. Two words for the same ideal gate can differ: BAB and ABA both have $d=0.1191$, but $d_\epsilon=0.1196$ and $0.1186$. The sign of the phase matters: for $\epsilon=-10^{-3}$ these two values change places, and the 13-letter word gets worse instead of better. The model describes no particular material and omits leakage, thermally created anyons and readout errors. The remaining words and distances are in the numerical output.

## Calculated quantities

```
golden ratio phi = 1.618034; rho = 1.061275
pentagon error < 1e-12: True; hexagon: True
projective order of sigma1 = 10
distinct gates, length <= 4, 8, 14, 15: 90, 1314, 59274, 111642
last growth factor per letter = 1.8835
channel phase error epsilon = 1.0e-03 rad per exchange
max length | word length | n2 | d | d with epsilon | lower bound
  4 |   3 |   2 | 0.119088 | 0.119550 | 1.43e-02
  6 |   3 |   1 | 0.119088 | 0.118628 | 1.18e-01
  8 |   3 |   1 | 0.119088 | 0.118628 | 1.18e-01
 12 |  12 |   5 | 0.066054 | 0.066913 | 2.46e-05
 16 |  13 |   7 | 0.029155 | 0.028452 | 3.53e-07
 20 |  19 |   7 | 0.017575 | 0.019097 | 3.53e-07
 24 |  23 |  10 | 0.004822 | 0.005335 | 6.05e-10
 28 |  26 |  16 | 0.002991 | 0.004739 | 1.78e-15
 30 |  30 |  17 | 0.002064 | 0.002874 | 2.13e-16
best words (A,a = sigma1,inverse; B,b = sigma2,inverse):
  4: BAB
  6: ABA
  8: ABA
 12: AbbAAbAAAbba
 16: aBaBaBBBaBaBa
 20: AAAAbAbbbAbAbAAbaaa
 24: AAbAbbAAbAbABaBaBaBaaBa
 28: bbbAbbbAbAAbAbAbAbbbbAAAbb
 30: AbAbAbAbAbbAbbAAbbAAAbbbAbbbbA
brute-force best d, all words of length <= 8: 0.119088
For the best word of the last row:
exponent sum = -4
removed phase alpha = -0.1000 pi rad
U row 0: +0.671756-0.216985i, +0.673649-0.218766i
U row 1: +0.673581-0.218975i, -0.671003+0.219304i
phase-free row 0: +0.705930+0.001219i, +0.708280+0.000110i
phase-free row 1: +0.708280-0.000110i, -0.705930+0.001219i
operator distance d = 0.00206424
worst-case output trace distance = 0.00206423
mean infidelity: formula 2.8407e-06, sampled 2.8373e-06
largest raw entry difference |U-H| = 0.222256
largest difference of entry moduli = 1.176e-03
after prefix AAAAA: moduli 1.176e-03, distance 1.413549
|U00|^2 = a+b*phi: a = 92599110, b = -57229397, value 0.49833873
conjugate x' = 127968822.501661; odd integer norm = -850361
estimated gates of length <= 30 = 1.487e+09
uniform-distribution estimate of d = 1.166e-03
```
